# Apex velocity and geometric levelling of a V-groove under uniform growth: a numerical check

```python
"""
Result under test: a V-groove of half-angle alpha (wall to vertical axis), whose
surface grows everywhere at normal speed v, has an apex rising at v/sin(alpha)
until the arcs grown from the mouth corners reach the axis.
Symbols: h depth, a = h tan(alpha) half-mouth, r = v t grown thickness,
depth = field height minus apex height. Lengths in nm and times in s,
except in the transport estimates, which use SI.
Independent road: the grown solid is the union of discs of radius r centred
on the old solid; its upper edge is found by an explicit maximum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

THETA = np.linspace(-np.pi / 2, np.pi / 2, 40001)
SIN_T, COS_T = np.sin(THETA), np.cos(THETA)


def grown_height(x, r, profile, corners=()):
    """Upper edge at x of all discs of radius r centred on the old surface."""
    best = np.max(profile(x + r * SIN_T) + r * COS_T)
    for corner in corners:
        s = corner - x
        if abs(s) <= r:
            height = float(profile(np.array([corner]))[0])
            best = max(best, height + np.sqrt(r * r - s * s))
    return float(best)


def groove(alpha, h):
    a = h * np.tan(alpha)
    return (lambda x: np.minimum(np.abs(x) / np.tan(alpha), h)), (-a, a)


def depth_formula(r, alpha, h):
    a = h * np.tan(alpha)
    if r <= h * np.sin(alpha) / np.cos(alpha)**2:
        return h - r * (1 / np.sin(alpha) - 1)
    return r - np.sqrt(r * r - a * a)


# Model inputs
angle_deg, h, v = 25.0, 500.0, 2.0
alpha = np.radians(angle_deg)
sa, ca = np.sin(alpha), np.cos(alpha)
a, wall = h * np.tan(alpha), h / ca
profile, corners = groove(alpha, h)
r_star = h * sa / ca**2
r_sharp = h * sa / (1 - sa)
print(f"Half-angle: {angle_deg:.1f} deg; depth: {h:.1f} nm")
print(f"Half-mouth: {a:.2f} nm; wall length: {wall:.2f} nm")
print(f"Wall speed: {v:.3f} nm/s")

# Apex speed from the disc construction, for several angles
print("Angle (deg) | apex/wall speed | r*/h | depth left at r*/h")
for deg in (10, 25, 45, 60, 80):
    al = np.radians(deg)
    prof, cor = groove(al, h)
    end = h * np.sin(al) / np.cos(al)**2
    r, dr = 0.5 * end, 0.01 * end
    ratio = (grown_height(0, r + dr, prof, cor)
             - grown_height(0, r - dr, prof, cor)) / (2 * dr)
    assert abs(ratio * np.sin(al) - 1) < 1e-4
    left = h + end - grown_height(0, end, prof, cor)
    assert abs(left / h - np.sin(al) / (1 + np.sin(al))) < 1e-4
    # The linear law must hold just before the end and fail well after it.
    for factor, linear in ((0.98, True), (1.3, False)):
        y = grown_height(0, factor * end, prof, cor)
        miss = abs(y - factor * end / np.sin(al)) / h
        assert (miss < 1e-5) if linear else (miss > 1e-4)
    print(f"  {deg:2d} | {ratio:.4f} | {end / h:.4f} | {left / h:.4f}")

dr = 1.0
speed = v * (grown_height(0, 101, profile, corners)
             - grown_height(0, 99, profile, corners)) / (2 * dr)
assert abs(speed - v / sa) < 1e-4
print(f"Apex speed: {speed:.4f} nm/s = {10 * speed:.3f} angstrom/s")
print(f"Depth loss rate: {speed - v:.4f} nm/s")
print(f"End of linear stage: {r_star:.2f} nm grown, {r_star / v:.2f} s")
for t in (0.0, 60.0, r_star / v, 300.0, 600.0):
    r = v * t
    y = grown_height(0, r, profile, corners)
    d = h + r - y
    assert abs(d - depth_formula(r, alpha, h)) < 1e-3
    print(f"  t = {t:.2f} s: apex {y:.2f} nm, depth {d:.2f} nm")
d_sharp = h + r_sharp - grown_height(0, r_sharp, profile, corners)
assert d_sharp > 1.0
print(f"Sharp-corner closing thickness: {r_sharp:.2f} nm")
print(f"Depth really left at that thickness: {d_sharp:.2f} nm")
target = 10.0
r_target = (a * a + target**2) / (2 * target)
d_target = h + r_target - grown_height(0, r_target, profile, corners)
assert abs(d_target - target) < 1e-3
print(f"Thickness for {target:.1f} nm depth: {r_target:.1f} nm")
print(f"Time for that depth: {r_target / v:.1f} s")
r_far = 50 * a
d_far = h + r_far - grown_height(0, r_far, profile, corners)
assert abs(d_far / (a * a / (2 * r_far)) - 1) < 1e-3

# Late stage: speed and local apex angle are both measured on the front
r, dr, dx = 600.0, 0.5, 0.5
y0, y1, y2 = [grown_height(k * dx, r, profile, corners) for k in range(3)]
slope = (-3 * y0 + 4 * y1 - y2) / (2 * dx)
psi = np.arctan(1 / slope)
late = v * (grown_height(0, r + dr, profile, corners)
            - grown_height(0, r - dr, profile, corners)) / (2 * dr)
assert abs(late * np.sin(psi) / v - 1) < 1e-4
print(f"At 300 s: local half-angle {np.degrees(psi):.2f} deg")
print(f"At 300 s: apex speed {late:.4f} nm/s")

# Deposited area by quadrature of the front against the length balance
r, flat = 150.0, 100.0
xs = np.linspace(-a - flat, a + flat, 1201)
gain = np.array([grown_height(x, r, profile, corners) for x in xs]) - profile(xs)
area = np.sum((gain[1:] + gain[:-1]) * np.diff(xs)) / 2
area_law = r * (2 * flat + 2 * wall) + r * r * (np.pi / 2 - alpha - 1 / np.tan(alpha))
assert abs(area / area_law - 1) < 1e-3
print(f"Area at r={r:.0f} nm, flats {flat:.0f} nm each: {area:.0f} nm2")
print(f"Area from length balance: {area_law:.0f} nm2")

# Rounded bottom, tangent to both walls
R = 50.0


def rounded(x):
    ax = np.abs(x)
    arc = R / sa - np.sqrt(np.maximum(R * R - ax * ax, 0))
    return np.where(ax < R * ca, arc, np.minimum(ax / np.tan(alpha), h))


start = R / sa - R
assert abs(grown_height(0, 30, rounded, corners) - start - 30) < 1e-3
assert abs(grown_height(0, 120, rounded, corners) - 120 / sa) < 1e-3
print(f"Rounded bottom R={R:.0f} nm: joins sharp law at {R / v:.1f} s")

# Vertical trench with a flat floor
width = 200.0
half = width / 2


def trench(x):
    return np.where(np.abs(x) >= half, h, 0.0)


before = grown_height(0, half - 1, trench, (-half, half))
after = grown_height(0, half + 1, trench, (-half, half))
assert abs(before - (half - 1)) < 1e-3 and after > h
print(f"Vertical trench {width:.0f} nm wide, {h:.0f} nm deep:")
print(f"  floor at {before:.1f} nm just before walls meet (r={half - 1:.0f} nm)")

# Unequal wall speeds: intersect the two displaced walls
v_right, v_left = 1.05 * v, 0.95 * v
p_right, p_left = v_right * np.array([-ca, sa]), v_left * np.array([ca, sa])
u_right, u_left = np.array([sa, ca]), np.array([-sa, ca])
coef = np.linalg.solve(np.column_stack((u_right, -u_left)), p_left - p_right)
meet = p_right + coef[0] * u_right
assert abs(meet[1] - (v_right + v_left) / (2 * sa)) < 1e-10
assert abs(meet[0] - (v_left - v_right) / (2 * ca)) < 1e-10
print(f"Walls at {v_right:.2f} and {v_left:.2f} nm/s: "
      f"sideways drift {abs(meet[0]):.4f} nm/s")

# Rough typical copper and electrolyte inputs, in SI
lattice, temperature, gamma = 3.6e-10, 298.0, 1.8
conc, diff, kappa, layer = 500.0, 5e-10, 10.0, 50e-6
density = 4 / lattice**3
uptake = density * v * 1e-9 / const.N_A
current = 2 * const.e * density * v * 1e-9
print(f"Rough inputs: Cu cell {lattice * 1e9:.2f} nm, {temperature:.0f} K, "
      f"surface energy {gamma:.1f} J/m2")
print(f"  Cu ions {conc / 1000:.1f} mol/L, D {diff * 1e4:.0e} cm2/s, "
      f"conductivity {kappa / 100:.1f} S/cm")
print(f"Current density: {current / 10:.2f} mA/cm2")
# Flux balance over slices: wall length below a level feeds through its width
z = np.linspace(0, h * 1e-9, 2001)
x_wall = z * np.tan(alpha)
length = np.concatenate(([0], np.cumsum(np.hypot(np.diff(x_wall), np.diff(z)))))
gradient = 2 * uptake * length[1:] / (diff * 2 * x_wall[1:])
drop = np.sum(gradient * np.diff(z))
assert abs(drop / (uptake * h * 1e-9 / (diff * sa)) - 1) < 1e-6
ohmic = current * h * 1e-9 / (kappa * sa)
print(f"Ion depletion mouth to apex: {100 * drop / conc:.3f} %")
print(f"Depletion over a {layer * 1e6:.0f} um outer layer: "
      f"{100 * uptake * layer / diff / conc:.2f} %")
print(f"Ohmic drop mouth to apex: {ohmic * 1e6:.2f} uV; "
      f"kT/e: {const.k * temperature / const.e * 1e3:.2f} mV")

# Capillary rounding: normal speed v(1 + ell*curvature), started from a sharp V
ell = gamma / (density * const.k * temperature) * 1e9
cot = 1 / np.tan(alpha)


def capillary_tip(dx, t_end=40.0, span=40.0):
    x = np.arange(0, span + dx / 2, dx)

    def rate(t, y):
        ext = np.concatenate(([y[1]], y, [y[-2] + 2 * dx * cot]))
        p = (ext[2:] - ext[:-2]) / (2 * dx)
        q = (ext[2:] - 2 * y + ext[:-2]) / dx**2
        return v * np.sqrt(1 + p * p) + v * ell * q / (1 + p * p)

    sol = solve_ivp(rate, (0, t_end), x * cot, method="LSODA",
                    rtol=1e-8, atol=1e-8, lband=1, uband=1)
    assert sol.success
    y = sol.y[:, -1]
    radius = dx**2 / (2 * (y[1] - y[0]))
    return rate(t_end, y)[0], y[0] - v * t_end / sa, radius


_, lead_coarse, _ = capillary_tip(0.2)
tip_speed, lead, tip_radius = capillary_tip(0.1)
lead_quad = quad(lambda p: (cot - p) * ell
                 / ((1 + p * p) * (1 / sa - np.sqrt(1 + p * p))), 0, cot)[0]
assert abs(tip_speed * sa / v - 1) < 1e-4
assert abs(lead / lead_quad - 1) < 1e-2
assert abs(tip_radius / (ell / (1 / sa - 1)) - 1) < 1e-2
print(f"Capillary length: {ell:.2f} nm; tip radius: {tip_radius:.2f} nm")
print(f"Capillary tip speed: {tip_speed:.4f} nm/s")
print(f"Lead of rounded tip over sharp apex: {lead:.3f} nm")
print(f"Mesh shift of the lead (0.2 to 0.1 nm): {abs(lead - lead_coarse):.4f} nm")

print("ALL CHECKS PASSED")
```

It prints:

```
Half-angle: 25.0 deg; depth: 500.0 nm
Half-mouth: 233.15 nm; wall length: 551.69 nm
Wall speed: 2.000 nm/s
Angle (deg) | apex/wall speed | r*/h | depth left at r*/h
  10 | 5.7588 | 0.1790 | 0.1480
  25 | 2.3662 | 0.5145 | 0.2971
  45 | 1.4142 | 1.4142 | 0.4142
  60 | 1.1547 | 3.4641 | 0.4641
  80 | 1.0154 | 32.6596 | 0.4962
Apex speed: 4.7324 nm/s = 47.324 angstrom/s
Depth loss rate: 2.7324 nm/s
End of linear stage: 257.26 nm grown, 128.63 s
  t = 0.00 s: apex 0.00 nm, depth 500.00 nm
  t = 60.00 s: apex 283.94 nm, depth 336.06 nm
  t = 128.63 s: apex 608.72 nm, depth 148.54 nm
  t = 300.00 s: apex 1052.85 nm, depth 47.15 nm
  t = 600.00 s: apex 1677.13 nm, depth 22.87 nm
Sharp-corner closing thickness: 365.98 nm
Depth really left at that thickness: 83.88 nm
Thickness for 10.0 nm depth: 2723.0 nm
Time for that depth: 1361.5 s
At 300 s: local half-angle 67.13 deg
At 300 s: apex speed 2.1706 nm/s
Area at r=150 nm, flats 100 nm each: 172781 nm2
Area from length balance: 172781 nm2
Rounded bottom R=50 nm: joins sharp law at 25.0 s
Vertical trench 200 nm wide, 500 nm deep:
  floor at 99.0 nm just before walls meet (r=99 nm)
Walls at 2.10 and 1.90 nm/s: sideways drift 0.1103 nm/s
Rough inputs: Cu cell 0.36 nm, 298 K, surface energy 1.8 J/m2
  Cu ions 0.5 mol/L, D 5e-06 cm2/s, conductivity 0.1 S/cm
Current density: 5.49 mA/cm2
Ion depletion mouth to apex: 0.135 %
Depletion over a 50 um outer layer: 5.69 %
Ohmic drop mouth to apex: 6.50 uV; kT/e: 25.68 mV
Capillary length: 5.10 nm; tip radius: 3.74 nm
Capillary tip speed: 4.7324 nm/s
Lead of rounded tip over sharp apex: 7.501 nm
Mesh shift of the lead (0.2 to 0.1 nm): 0.0015 nm
ALL CHECKS PASSED
```
